# The zero of the massless 1/l⁴ integral hides two poles: verification in Python

```python
"""
Result under test: in d = 4 - 2*eps Euclidean dimensions the scaleless integral
    I = int d^dl/(2 pi)^d 1/l^4
is zero by continuation, but contains (1/(16 pi^2))*(1/eps_UV - 1/eps_IR).
In massless QED the UV pole drives the running of the charge, while the
IR pole becomes a logarithm of the electron mass when that mass is restored.
Symbols: l loop momentum, m electron mass, M heavy regulator mass,
Q Euclidean photon momentum, alpha fine-structure constant, e^2 = 4 pi alpha,
Pi vacuum polarization, effective charge squared e^2/(1 - Pi).
Natural units hbar = c = 1.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.special import expit, gamma

mp.mp.dps = 40


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def shell_factor(eps):
    """Factor K_d in int d^dl/(2 pi)^d f = K_d int dl l^(d-1) f(l)."""
    d = 4 - 2 * eps
    return 2 / ((4 * math.pi) ** (d / 2) * gamma(d / 2))


def loop(weight, eps, centres=(0.0,)):
    """Direct radial quadrature in t = ln l; weight(t) = l^4 f(l)."""
    span = max(60.0, 20 / abs(eps)) if eps else 60.0
    nodes = {-span, span}
    for c in centres:
        nodes.update((c - 10, c, c + 10))
    nodes = sorted(nodes)
    total = 0.0
    for a, b in zip(nodes[:-1], nodes[1:]):
        total += quad(lambda t: weight(t) * math.exp(-2 * eps * t),
                      a, b, limit=300, epsabs=1e-11, epsrel=1e-10)[0]
    return shell_factor(eps) * total


def massive_weight(m):
    """l^4/(l^2+m^2)^2 as a function of ln l."""
    return lambda t: expit(2 * (t - math.log(m))) ** 2


def remainder_weight(m):
    """1 - l^4/(l^2+m^2)^2, written without cancellation."""
    def weight(t):
        x = 2 * (t - math.log(m))
        return expit(-x) * (1 + expit(x))
    return weight


def massive_formula(eps, m):
    return mp.gamma(eps) * mp.mpf(m) ** (-2 * eps) / (4 * mp.pi) ** (2 - eps)


def bubble_formula(eps, Q):
    """int d^dl/(2 pi)^d 1/(l^2 (l+Q)^2)."""
    return (mp.gamma(eps) * mp.gamma(1 - eps) ** 2 / mp.gamma(2 - 2 * eps)
            * mp.mpf(Q) ** (-2 * eps) / (4 * mp.pi) ** (2 - eps))


# Sharp split: each piece is integrated where it converges.
eps_demo = 0.25
sharp = {}
for cut in (1.0, 2.0):
    uv = shell_factor(eps_demo) * quad(
        lambda l: l ** (-1 - 2 * eps_demo), cut, np.inf)[0]
    ir = shell_factor(-eps_demo) * quad(
        lambda l: l ** (-1 + 2 * eps_demo), 0, cut)[0]
    assert close(uv, shell_factor(eps_demo) * cut ** (-2 * eps_demo)
                 / (2 * eps_demo), 1e-6)
    assert close(ir, shell_factor(-eps_demo) * cut ** (2 * eps_demo)
                 / (2 * eps_demo), 1e-6)
    sharp[cut] = (uv, ir)

# Smooth split: the two continued pieces are opposite.
mass_test = 1.7
for eps in (0.4, 0.2, 0.05):
    uv = loop(massive_weight(mass_test), eps, (math.log(mass_test),))
    ir = loop(remainder_weight(mass_test), -eps, (math.log(mass_test),))
    assert close(uv, float(massive_formula(eps, mass_test)), 1e-7)
    assert close(ir, -float(massive_formula(-eps, mass_test)), 1e-7)

# Pole coefficients extrapolated from the quadratures.
eps_grid = np.array([0.1, 0.05, 0.025, 0.0125])
uv_scaled = [e * loop(massive_weight(1.0), e) for e in eps_grid]
ir_scaled = [-e * loop(remainder_weight(1.0), -e) for e in eps_grid]
uv_pole = np.polyfit(eps_grid, uv_scaled, 3)[-1]
ir_pole = np.polyfit(-eps_grid, ir_scaled, 3)[-1]
pole_expected = 1 / (16 * math.pi ** 2)
assert close(uv_pole, pole_expected, 1e-4)
assert close(ir_pole, -pole_expected, 1e-4)


# Four dimensions: move the lower and upper ends separately.
def two_ended_log(m, M):
    low, high = massive_weight(m), massive_weight(M)
    return loop(lambda t: low(t) - high(t), 0.0, (math.log(m), math.log(M)))


log_cases = [(1.0, 1e3), (0.1, 1e3), (1.0, 1e4)]
log_values = [two_ended_log(m, M) for m, M in log_cases]
for (m, M), value in zip(log_cases, log_values):
    assert close(value, math.log(M ** 2 / m ** 2) * pole_expected, 1e-7)

# The order of limits m -> 0 and eps -> 0 matters.
limit_rows = []
for m in (1.0, 1e-5, 1e-10):
    centre = (math.log(m),)
    below = loop(massive_weight(m), 0.1, centre)
    above = -loop(remainder_weight(m), -0.1, centre)
    assert close(below, float(massive_formula(0.1, m)), 1e-6)
    assert close(above, float(massive_formula(-0.1, m)), 1e-6)
    limit_rows.append((m, below, above))


# Massless bubble by momentum and angle quadrature in non-integer d.
def bubble_quadrature(d):
    norm = math.sqrt(math.pi) * gamma((d - 1) / 2) / gamma(d / 2)

    def angular_average(r):
        gap = 1 - r
        return quad(lambda a: math.sin(a) ** (d - 2)
                    / (gap ** 2 + 4 * r * math.sin(a / 2) ** 2),
                    0, math.pi, points=[gap], limit=200,
                    epsabs=1e-10, epsrel=1e-8)[0] / norm
    radial = quad(lambda r: (r ** (d - 3) + r ** (3 - d))
                  * angular_average(r), 0, 1, limit=100,
                  epsabs=1e-7, epsrel=1e-6)[0]
    return shell_factor((4 - d) / 2) * radial


for d in (3.5, 3.7):
    assert close(bubble_quadrature(d),
                 float(bubble_formula((4 - d) / 2, 1)), 1e-5)

# Contracted Dirac trace with explicit Euclidean matrices.
s1 = np.array([[0, 1], [1, 0]], complex)
s2 = np.array([[0, -1j], [1j, 0]])
s3 = np.diag([1.0 + 0j, -1.0])
gammas = [s1, s2]
rng = np.random.default_rng(4)
for d in (2, 4, 6):
    size = gammas[0].shape[0]
    l, q = rng.normal(size=d), rng.normal(size=d)
    m = 0.8
    first = m * np.eye(size) - 1j * sum(x * g for x, g in zip(l, gammas))
    second = m * np.eye(size) - 1j * sum(x * g for x, g in zip(l + q, gammas))
    trace = sum(np.trace(g @ first @ g @ second) for g in gammas)
    assert abs(trace - size * ((d - 2) * l @ (l + q) + d * m * m)) < 1e-10
    gammas = ([np.kron(g, s3) for g in gammas]
              + [np.kron(np.eye(size), s1), np.kron(np.eye(size), s2)])

# Massive Pi(0): expand the actual trace integrand to second order in q.
L, q, c, D = sp.symbols("L q c D", positive=True)
integrand = 4 * ((D - 2) * (L ** 2 + L * q * c) + D) / (
    (L ** 2 + 1) * (L ** 2 + 2 * L * q * c + q ** 2 + 1))
order2 = sp.diff(integrand, q, 2).subs(q, 0) / 2
averaged = order2.subs(c, 0) + sp.diff(order2, c, 2) / (2 * D)
radial_function = sp.lambdify((L, D), sp.simplify(averaged), "math")
for d in (2.5, 3.0, 3.5):
    eps = (4 - d) / 2
    radial = sum(quad(lambda x: x ** (d - 1) * radial_function(x, d),
                      a, b, limit=300)[0] for a, b in ((0, 1), (1, np.inf)))
    pi_over_e2 = shell_factor(eps) * radial / (d - 1)
    assert close(pi_over_e2, -4 / 3 * float(massive_formula(eps, 1)), 1e-6)

# Physical vacuum polarization, independently from pair production.
alpha = constants.fine_structure
mass_mev = constants.physical_constants[
    "electron mass energy equivalent in MeV"][0]


def subtracted_pi(Q, m):
    """Pi(Q)-Pi(0) from the dispersion integral; v is the pair velocity."""
    ratio2 = (Q / m) ** 2
    value = quad(lambda v: v * v * (3 - v * v) / 4
                 / (1 + ratio2 * (1 - v * v) / 4), 0, 1,
                 limit=400, epsabs=0, epsrel=1e-11)[0]
    return alpha * ratio2 * value / (3 * math.pi)


Q_ratio = 1000.0
pi_physical = subtracted_pi(Q_ratio, 1.0)
tiny = mp.mpf("1e-15")
dim = 4 - 2 * tiny
e_squared = 4 * mp.pi * mp.mpf(alpha)
pi_dimreg = float(-2 * e_squared * (dim - 2) / (dim - 1)
                  * bubble_formula(tiny, Q_ratio)
                  + mp.mpf(4) / 3 * e_squared * massive_formula(tiny, 1))
pi_log = alpha / (3 * math.pi) * (math.log(Q_ratio ** 2) - 5 / 3)
# The neglected mass corrections are of relative order m^2/Q^2.
assert close(pi_physical, pi_dimreg, 1e-5)
assert close(pi_physical, pi_log, 1e-5)

pi_light = subtracted_pi(Q_ratio, 0.1)
mass_shift = pi_light - pi_physical
pole_strength = 4 * math.pi * 4 / 3 * uv_pole
ir_strength = 4 * math.pi * 4 / 3 * ir_pole
assert close(mass_shift, -alpha * ir_strength * math.log(100), 2e-4)

# Running from a fixed bare coupling, compared with the physical slope.
a, ep, mu, residue = sp.symbols("a ep mu residue", positive=True)
bare = mu ** (2 * ep) * a * (1 + residue * a / ep)
beta = -mu * sp.diff(bare, mu) / sp.diff(bare, a)
beta2 = sp.simplify(sp.diff(beta, a, 2).subs(a, 0) / 2)
assert sp.simplify(beta2 - 2 * residue) == 0
step = 1.1
slope = (subtracted_pi(Q_ratio * step, 1) - subtracted_pi(Q_ratio / step, 1)
         ) / (2 * math.log(step) * alpha)
beta_from_pole = float(beta2.subs(residue, pole_strength))
assert close(slope, beta_from_pole, 2e-4)

inverse_rest = 1 / alpha
inverse_Q = (1 - pi_physical) / alpha
inverse_light = (1 - pi_light) / alpha

print("SCALELESS INTEGRAL (momentum in an arbitrary fixed unit)")
for cut, (uv, ir) in sharp.items():
    print(f"cut {cut:.1f}: UV part at eps=+0.25 = {uv:.7f}")
    print(f"cut {cut:.1f}: IR part at eps=-0.25 = {ir:.7f}")
print(f"1/(16 pi^2) = {pole_expected:.8f} (dimensionless)")
print(f"UV coefficient of 1/eps, quadrature = {uv_pole:.7f}")
print(f"IR coefficient of 1/eps, quadrature = {ir_pole:.7f}")
print("FOUR-DIMENSIONAL LOGARITHM (dimensionless)")
for (m, M), value in zip(log_cases, log_values):
    print(f"m={m:.1f}, M={M:.0f}: integral = {value:.7f}")
print("ORDER OF LIMITS (continued massive integral)")
for m, below, above in limit_rows:
    print(f"m={m:.0e}: eps=+0.1 {below:.6f}; eps=-0.1 {above:.6f}")
print("QED, ONE ELECTRON LOOP")
print(f"alpha = {alpha:.10f} (dimensionless)")
print(f"electron mass = {mass_mev:.6f} MeV")
print(f"Q/m = {Q_ratio:.0f}; Q = {Q_ratio * mass_mev:.3f} MeV")
print(f"alpha/(3 pi) = {alpha / (3 * math.pi):.8e}")
print(f"ln(Q^2/m^2) = {math.log(Q_ratio ** 2):.6f}")
print(f"Pi(Q)-Pi(0), dispersion integral = {pi_physical:.8f}")
print(f"Pi(Q)-Pi(0), dimensional reg. = {pi_dimreg:.8f}")
print(f"Pi(Q)-Pi(0), logarithmic formula = {pi_log:.8f}")
print(f"1/alpha at zero momentum = {inverse_rest:.5f}")
print(f"1/alpha_eff at Q = {inverse_Q:.5f}")
print(f"decrease of 1/alpha_eff = {inverse_rest - inverse_Q:.5f}")
print(f"Pi(Q)-Pi(0), mass m/10, same Q = {pi_light:.8f}")
print(f"increase caused by lighter mass = {mass_shift:.8f}")
print(f"(alpha/(3 pi)) ln(100) = {alpha * math.log(100) / (3 * math.pi):.8f}")
print(f"1/alpha_eff at same Q, mass m/10 = {inverse_light:.5f}")
print(f"running coefficient from UV pole = {beta_from_pole:.6f}")
print(f"running coefficient from dispersion = {slope:.6f}")
print(f"2/(3 pi) = {2 / (3 * math.pi):.6f}")
print("PASS")
```

Running it gives:

```
SCALELESS INTEGRAL (momentum in an arbitrary fixed unit)
cut 1.0: UV part at eps=+0.25 = 0.0518917
cut 1.0: IR part at eps=-0.25 = 0.0118743
cut 2.0: UV part at eps=+0.25 = 0.0366930
cut 2.0: IR part at eps=-0.25 = 0.0167927
1/(16 pi^2) = 0.00633257 (dimensionless)
UV coefficient of 1/eps, quadrature = 0.0063326
IR coefficient of 1/eps, quadrature = -0.0063326
FOUR-DIMENSIONAL LOGARITHM (dimensionless)
m=1.0, M=1000: integral = 0.0874877
m=0.1, M=1000: integral = 0.1166503
m=1.0, M=10000: integral = 0.1166503
ORDER OF LIMITS (continued massive integral)
m=1e+00: eps=+0.1 0.077596; eps=-0.1 -0.052540
m=1e-05: eps=+0.1 0.775965; eps=-0.1 -0.005254
m=1e-10: eps=+0.1 7.759646; eps=-0.1 -0.000525
QED, ONE ELECTRON LOOP
alpha = 0.0072973526 (dimensionless)
electron mass = 0.510999 MeV
Q/m = 1000; Q = 510.999 MeV
alpha/(3 pi) = 7.74273155e-04
ln(Q^2/m^2) = 13.815511
Pi(Q)-Pi(0), dispersion integral = 0.00940653
Pi(Q)-Pi(0), dimensional reg. = 0.00940652
Pi(Q)-Pi(0), logarithmic formula = 0.00940652
1/alpha at zero momentum = 137.03600
1/alpha_eff at Q = 135.74697
decrease of 1/alpha_eff = 1.28903
Pi(Q)-Pi(0), mass m/10, same Q = 0.01297218
increase caused by lighter mass = 0.00356566
(alpha/(3 pi)) ln(100) = 0.00356566
1/alpha_eff at same Q, mass m/10 = 135.25834
running coefficient from UV pole = 0.212206
running coefficient from dispersion = 0.212205
2/(3 pi) = 0.212207
PASS
```
